# Why Parabolic Theory Overestimates High Confinement Energies in Narrow-Gap Wells: a program that tests the result

```python
"""Confinement energies in a narrow-gap well: two-band versus parabolic theory.

Result under test: with the conduction envelope zero at both walls,
    E_n = (Eg/2) (sqrt(1 + 4 eps_n/Eg) - 1),  eps_n = (hbar n pi/L)^2 / (2 m*),
which lies below the parabolic energy eps_n.  For finite barriers,
    k L + 2 arctan sqrt(E m_b / ((V - E) m_w)) = n pi
with energy-dependent masses m_w (well) and m_b (barrier).
Symbols: Eg well gap, m* band-edge mass, P interband coupling, L well width,
V barrier conduction edge, -D barrier valence edge; the zero of energy is the
conduction edge of the well.  Energies in eV, lengths in nm, masses in m*.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

gap = 0.4
edge_mass = 0.025            # in free-electron masses
width = 10.0
barrier = 0.7                # V
depth = 0.6                  # D
hb2_2m0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
hb2_2m = hb2_2m0 / edge_mass
P = np.sqrt(hb2_2m * gap)


def parabolic_level(n, L):
    return hb2_2m * (n * np.pi / L)**2


def two_band_level(n, L):
    return gap / 2 * (np.sqrt(1 + 4 * parabolic_level(n, L) / gap) - 1)


# ---- bulk dispersion from diagonalization ----
def bulk(k):
    return np.linalg.eigh(np.array([[0.0, P * k], [P * k, -gap]]))


def bulk_energy(k):
    return bulk(k)[0][1]


for k in (0.1, 0.3, 0.6, 1.0):
    values, vectors = bulk(k)
    E = values[1]
    dk = 1e-3
    up, down = bulk_energy(k + dk), bulk_energy(k - dk)
    slope = (up - down) / (2 * dk)
    curvature = (up - 2 * E + down) / dk**2
    assert abs(E * (1 + E / gap) - hb2_2m * k**2) < 1e-10
    assert abs(hb2_2m * k**2 / E - (1 + E / gap)) < 1e-9
    assert abs(2 * hb2_2m * k / slope / (1 + 2 * E / gap) - 1) < 1e-4
    assert abs(2 * hb2_2m / curvature / (1 + 2 * E / gap)**3 - 1) < 1e-3
    assert abs(vectors[1, 1]**2 - E / (2 * E + gap)) < 1e-10


# ---- staggered grid: conduction part on nodes, valence part on midpoints ----
def gradient(cells, h):
    return (np.eye(cells, cells - 1) - np.eye(cells, cells - 1, k=-1)) / h


def two_band_grid(cond_edge, val_edge, h):
    coupling = P * gradient(len(val_edge), h)
    H = np.block([[np.diag(cond_edge), coupling.T],
                  [coupling, np.diag(val_edge)]])
    values = np.linalg.eigvalsh(H)
    return values[values > 0]


def hard_wall_grid(L, cells=400):
    return two_band_grid(np.zeros(cells - 1), -gap * np.ones(cells), L / cells)


hard_grid = hard_wall_grid(width)
for n in (1, 2, 3):
    exact = two_band_level(n, width)
    assert abs(hard_grid[n - 1] / exact - 1) < 1e-4   # grid error of order h^2
    assert hard_grid[n - 1] < parabolic_level(n, width)
limit_spacing = np.pi * P / width
assert abs((hard_grid[19] - hard_grid[18]) / limit_spacing - 1) < 0.01

# weak-confinement expansion, tested on a wide well
wide = 40.0
eps_wide = parabolic_level(1, wide)
E_wide = hard_wall_grid(wide)[0]
remainder = E_wide - (eps_wide - eps_wide**2 / gap)
assert abs(remainder / (2 * eps_wide**3 / gap**2) - 1) < 0.15


# ---- finite well: phase condition with any pair of mass laws ----
def well_heavy(E):
    return 1 + E / gap


def well_edge(E):
    return 1.0


def barrier_light(E):
    return (E + depth) / gap


def barrier_edge(E):
    return (barrier + depth) / gap


def phase(E, m_well, m_barrier, V):
    k = np.sqrt(m_well(E) * E / hb2_2m)
    ratio = E * m_barrier(E) / ((V - E) * m_well(E))
    return k * width + 2 * np.arctan(np.sqrt(ratio))


def bound_levels(m_well, m_barrier, V=barrier, most=10):
    top = min(V * (1 - 1e-12), 5.0)
    levels = []
    for n in range(1, most + 1):
        if phase(top, m_well, m_barrier, V) <= n * np.pi:
            break
        levels.append(brentq(
            lambda E: phase(E, m_well, m_barrier, V) - n * np.pi,
            1e-12, top, xtol=1e-13))
    return np.array(levels)


full = bound_levels(well_heavy, barrier_light)
para = bound_levels(well_edge, barrier_edge)
only_well = bound_levels(well_heavy, barrier_edge)
only_barrier = bound_levels(well_edge, barrier_light)

cells, side = 800, 15.0
h = (width + 2 * side) / cells
center = side + width / 2
nodes = h * np.arange(1, cells)
middles = h * (np.arange(cells) + 0.5)
outside = np.sign(np.round(np.abs(nodes - center) - width / 2, 9))
node_edge = barrier * (1 + outside) / 2      # half a step on the interface
in_barrier = np.abs(middles - center) > width / 2


def one_band_grid(m_well, m_barrier):
    D = gradient(cells, h)
    stiffness = hb2_2m / np.where(in_barrier, m_barrier, m_well)
    return np.linalg.eigvalsh(D.T @ (stiffness[:, None] * D)
                              + np.diag(node_edge))


full_grid = two_band_grid(node_edge, np.where(in_barrier, -depth, -gap), h)
para_grid = one_band_grid(1.0, barrier_edge(0.0))
grid_tol = 5e-4      # eV, second-order grid error at h = 0.05 nm
full_error = np.max(np.abs(full_grid[:len(full)] - full))
para_error = np.max(np.abs(para_grid[:len(para)] - para))
assert full_error < grid_tol and para_error < grid_tol
assert np.sum(full_grid < barrier) == len(full)
assert np.sum(para_grid < barrier) == len(para)

# mixed cases: masses frozen at the level must return that same level
E = only_well[0]
assert abs(one_band_grid(well_heavy(E), barrier_edge(E))[0] - E) < grid_tol
E = only_barrier[0]
assert abs(one_band_grid(1.0, barrier_light(E))[0] - E) < grid_tol

common = len(para)
assert np.all(only_well[:common] < para)
assert np.all(only_barrier[:common] > para[:len(only_barrier)])
assert full[0] > para[0]                     # lowest level is raised
assert np.all(full[1:common] < para[1:])     # higher levels are lowered

# ---- two different meanings of an infinitely high wall ----
huge = 1e10
cond_wall = bound_levels(well_heavy, barrier_light, V=huge, most=3)
for n in (1, 2, 3):
    assert abs(cond_wall[n - 1] - two_band_level(n, width)) < 1e-5
both_wall = bound_levels(well_heavy, lambda E: (E + huge) / gap,
                         V=huge, most=1)[0]
k_both = np.sqrt(both_wall * (both_wall + gap)) / P
theta = 2 * np.arctan(np.sqrt(both_wall / (both_wall + gap)))
assert abs(k_both * width + theta - np.pi) < 1e-6
assert both_wall < cond_wall[0]

# ---- numbers for the text ----
print(f"gap Eg = {gap:.3f} eV; edge mass m* = {edge_mass:.3f} m0")
print(f"well width L = {width:.1f} nm")
print(f"hbar^2/(2 m*) = {hb2_2m:.5f} eV nm^2; P = {P:.5f} eV nm")
print("Hard wall for the conduction component:")
for n in (1, 2, 3):
    eps, E = parabolic_level(n, width), two_band_level(n, width)
    wrong = gap / 4 * (np.sqrt(1 + 8 * eps / gap) - 1)
    assert wrong < E
    print(f" n={n}: k = {n * np.pi / width:.5f} 1/nm")
    print(f"  parabolic {eps:.5f} eV, two-band {E:.5f} eV")
    print(f"  grid {hard_grid[n - 1]:.5f} eV, excess {eps - E:.5f} eV")
    print(f"  parabolic/two-band = {eps / E:.4f} = level mass / m*")
    print(f"  momentum mass {1 + 2 * E / gap:.4f} m*, "
          f"curvature mass {(1 + 2 * E / gap)**3:.3f} m*")
    print(f"  valence weight {E / (2 * E + gap):.4f}; "
          f"level with momentum mass {wrong:.5f} eV")
print(f"limiting level spacing pi P/L = {limit_spacing:.5f} eV")
print(f"series converges for eps below Eg/4 = {gap / 4:.3f} eV")
print(f"wide well L = {wide:.0f} nm: eps_1 = {1e3 * eps_wide:.4f} meV")
print(f"  grid E_1 = {1e3 * E_wide:.4f} meV, first-order formula "
      f"{1e3 * (eps_wide - eps_wide**2 / gap):.4f} meV")
print(f"Finite well: V = {barrier:.2f} eV, D = {depth:.2f} eV")
print(f"  barrier edge mass = {barrier_edge(0.0):.3f} m*")
print(f"  bound levels: two-band {len(full)}, parabolic {len(para)}")
for n, E in enumerate(full, start=1):
    if n <= common:
        print(f"  n={n}: two-band {E:.5f} eV, parabolic {para[n - 1]:.5f} eV, "
              f"two-band minus parabolic {E - para[n - 1]:+.5f} eV")
    else:
        print(f"  n={n}: two-band {E:.5f} eV, parabolic unbound")
print(f"  largest grid difference: two-band {1e3 * full_error:.3f} meV, "
      f"parabolic {1e3 * para_error:.3f} meV")
print(f"  masses at n=1: well {well_heavy(full[0]):.4f} m*, "
      f"barrier {barrier_light(full[0]):.4f} m*")
print(f"  n=1, only well mass varies: {only_well[0]:.5f} eV")
print(f"  n=1, only barrier mass varies: {only_barrier[0]:.5f} eV")
print(f"n=1, V and D both infinite, V/D = 1: {both_wall:.5f} eV")
print("checks complete")
```

It prints:

```
gap Eg = 0.400 eV; edge mass m* = 0.025 m0
well width L = 10.0 nm
hbar^2/(2 m*) = 1.52399 eV nm^2; P = 0.78077 eV nm
Hard wall for the conduction component:
 n=1: k = 0.31416 1/nm
  parabolic 0.15041 eV, two-band 0.11649 eV
  grid 0.11649 eV, excess 0.03392 eV
  parabolic/two-band = 1.2912 = level mass / m*
  momentum mass 1.5824 m*, curvature mass 3.963 m*
  valence weight 0.1840; level with momentum mass 0.10021 eV
 n=2: k = 0.62832 1/nm
  parabolic 0.60165 eV, two-band 0.32977 eV
  grid 0.32977 eV, excess 0.27188 eV
  parabolic/two-band = 1.8244 = level mass / m*
  momentum mass 2.6489 m*, curvature mass 18.586 m*
  valence weight 0.3112; level with momentum mass 0.26101 eV
 n=3: k = 0.94248 1/nm
  parabolic 1.35371 eV, two-band 0.56255 eV
  grid 0.56253 eV, excess 0.79116 eV
  parabolic/two-band = 2.4064 = level mass / m*
  momentum mass 3.8128 m*, curvature mass 55.426 m*
  valence weight 0.3689; level with momentum mass 0.42985 eV
limiting level spacing pi P/L = 0.24529 eV
series converges for eps below Eg/4 = 0.100 eV
wide well L = 40 nm: eps_1 = 9.4008 meV
  grid E_1 = 9.1896 meV, first-order formula 9.1798 meV
Finite well: V = 0.70 eV, D = 0.60 eV
  barrier edge mass = 3.250 m*
  bound levels: two-band 4, parabolic 3
  n=1: two-band 0.07252 eV, parabolic 0.06630 eV, two-band minus parabolic +0.00622 eV
  n=2: two-band 0.23314 eV, parabolic 0.28470 eV, two-band minus parabolic -0.05156 eV
  n=3: two-band 0.42189 eV, parabolic 0.65691 eV, two-band minus parabolic -0.23503 eV
  n=4: two-band 0.61271 eV, parabolic unbound
  largest grid difference: two-band 0.049 meV, parabolic 0.022 meV
  masses at n=1: well 1.1813 m*, barrier 1.6813 m*
  n=1, only well mass varies: 0.06239 eV
  n=1, only barrier mass varies: 0.07874 eV
n=1, V and D both infinite, V/D = 1: 0.07357 eV
checks complete
```
